# Appendix A. Apparent isotope effects from degrees of rate control

## A.1 Model and conventions

The apparent isotope effect is $r_H/r_D$. Here $r_H$ is the turnover rate per site with HCOOH, and $r_D$ is the rate with one labelled reactant, either HCOOD or DCOOH. Each isotopologue reacts in a separate run at the same temperature and reactant pressure, and the products are removed.

Formic acid decomposition on Au is represented by an assumed model with two steps:

$$\mathrm{HCOOH(g)} + {*} \rightleftharpoons F^*,\qquad F^* \rightarrow \mathrm{CO_2(g)} + \mathrm{H_2(g)} + {*}.$$

The intermediate $F^*$ is a formate together with the hydrogen atom taken from the O–H group, held as a pair on one site. Step 1 breaks the O–H bond, and step 2 breaks the C–H bond and releases the products. Pairs do not exchange hydrogen atoms, so the reverse of step 1 restores the original isotopologue.

$G_1$ and $G_2$ are the free energies of the two transition states, and $G_F$ is that of the intermediate. Each is a free energy per molecule, measured from the gas reactant at its operating pressure plus a free site. For a labelled run the reference is the labelled gas reactant. Isotopic shifts and their exponentials are written

$$\delta_i = G_{i,D}-G_{i,H},\qquad \kappa_i = e^{\delta_i/k_BT}.$$

Transition-state theory with unit transmission coefficients and $\nu = k_BT/h$ gives

$$k_1=\nu e^{-G_1/k_BT},\quad k_{-1}=\nu e^{-(G_1-G_F)/k_BT},\quad k_2=\nu e^{-(G_2-G_F)/k_BT}.$$

With $\theta_0$ the fraction of free sites and $\theta_F$ the coverage of $F^*$, the steady-state rate satisfies

$$r=\nu e^{-G_1/k_BT}\left(\theta_0-\theta_F e^{G_F/k_BT}\right),\qquad r=\nu e^{-G_2/k_BT}\,\theta_F e^{G_F/k_BT}.$$

Multiplying each equation by its own $e^{G_i/k_BT}/\nu$ and adding removes $\theta_F e^{G_F/k_BT}$. At low coverage, $\theta_0=1$, the result is

$$r=\frac{\nu}{e^{G_1/k_BT}+e^{G_2/k_BT}}. \tag{A1}$$

The temperature is 400 K. The free energies for HCOOH are assumed to be $G_1=$ 1.04 eV, $G_2=$ 1.07 eV and $G_F=$ 0.20 eV. The isotopic shifts are assumed as well:

| Labelled reactant | $\delta_1$ / meV | $\delta_F$ / meV | $\delta_2$ / meV |
|---|---|---|---|
| HCOOD | 46 | 26 | 26 |
| DCOOH | 2 | 3 | 37 |

For HCOOD, $\delta_2=\delta_F$ expresses the assumption that the deuterium atom, already detached from oxygen, is a spectator in step 2.

## A.2 A wrong attempt

**This derivation contains an error, and its answer is wrong.**

In (A1) each step contributes one term to the denominator. The share of step $i$ for the unlabelled reactant is

$$X_{i,H}=\frac{e^{G_{i,H}/k_BT}}{e^{G_{1,H}/k_BT}+e^{G_{2,H}/k_BT}}.$$

The attempt now says that labelling slows step $i$ by the ratio of its forward rate constants, so that its term grows by that ratio:

$$e^{G_{i,D}/k_BT}=e^{G_{i,H}/k_BT}\,\frac{k_{i,H}}{k_{i,D}}\qquad\text{(wrong for } i=2). \tag{A2}$$

Inserting (A2) in the ratio of two rates of the form (A1) gives

$$\frac{r_H}{r_D}=X_{1,H}\frac{k_{1,H}}{k_{1,D}}+X_{2,H}\frac{k_{2,H}}{k_{2,D}}\qquad\text{(wrong)}. \tag{A3}$$

The shares are $X_{1,H}=$ 0.295 and $X_{2,H}=$ 0.705. For HCOOD the ratios of rate constants are 3.80 for step 1 and 1.00 for step 2, and (A3) yields 1.83. For DCOOH they are 1.06 and 2.68, and (A3) yields 2.20. The attempt concludes that deuterium on carbon slows the reaction more than deuterium on oxygen. Both values and the conclusion are wrong.

## A.3 The symptom

The low-coverage rate (A1) does not contain $G_F$. A change in the isotopic shift of the intermediate, with both transition states held fixed, must therefore leave $r_H/r_D$ unchanged.

The attempt fails this test. Its second ratio is

$$\frac{k_{2,H}}{k_{2,D}}=e^{(\delta_2-\delta_F)/k_BT}=\frac{\kappa_2}{\kappa_F},$$

which depends on $\delta_F$. If $\delta_F$ for HCOOD is raised by an assumed trial amount of 10 meV at fixed $\delta_1$ and $\delta_2$, the answer of (A3) moves from 1.83 to 1.65. The ratio of the rates (A1) does not move.

A limit shows the same fault. When $G_2-G_1\gg k_BT$ for both isotopologues, step 1 is in equilibrium with constant $K_1=e^{-G_F/k_BT}$, and the low-coverage rate is $K_1k_2$. The isotope effect is then

$$\frac{K_{1,H}}{K_{1,D}}\,\frac{k_{2,H}}{k_{2,D}}=\kappa_F\,\frac{\kappa_2}{\kappa_F}=\kappa_2 .$$

In this limit (A3) gives $\kappa_2/\kappa_F$ and so loses the equilibrium isotope effect $\kappa_F$ of step 1.

## A.4 The faulty line

The faulty line is (A2) for $i=2$. Its left side contains a free energy measured from the gas reactant. The rate constant $k_2$ contains the barrier $G_2-G_F$, measured from the preceding intermediate. The two references differ by $G_F$, which itself shifts on labelling. The correct line is

$$e^{G_{2,D}/k_BT}=e^{G_{2,H}/k_BT}\,\kappa_F\,\frac{k_{2,H}}{k_{2,D}}=e^{G_{2,H}/k_BT}\,\kappa_2 .$$

For $i=1$ the preceding state is the gas reactant with a free site, so (A2) holds there.

## A.5 The mended derivation

**General form.** Let the rate at fixed temperature be a differentiable function of the free energies $G_i$ of the transition states and intermediates, all measured from the gas reactants. The generalised degree of rate control of state $i$ is

$$X_i=-k_BT\left(\frac{\partial\ln r}{\partial G_i}\right)_{T,\,G_{j\neq i}} .$$

A straight path from the unlabelled to the labelled free energies is $G_i(\lambda)=G_{i,H}+\lambda\delta_i$ with $0\le\lambda\le1$. Along it $d\ln r/d\lambda=-\sum_i X_i\delta_i/k_BT$, and integration gives

$$\ln\frac{r_H}{r_D}=\int_0^1\sum_i X_i(\lambda)\,\frac{\delta_i}{k_BT}\,d\lambda . \tag{A4}$$

To first order in the shifts, $X_i(\lambda)$ is replaced by its value $X_{i,H}$ at $\lambda=0$:

$$\frac{r_H}{r_D}\approx\prod_i\exp\!\left(\frac{X_{i,H}\,\delta_i}{k_BT}\right). \tag{A5}$$

**Linear sequence at low coverage.** Consider $n$ steps in series between single-site species, with $\theta_0=1$ and an irreversible last step. Let $G_i$ denote the transition state of step $i$, and let $z_i$ be the coverage of intermediate $i$ multiplied by the exponential of its own free energy over $k_BT$. Then

$$r=\nu e^{-G_i/k_BT}(z_{i-1}-z_i),\qquad z_0=1,\quad z_n=0,$$

where $z_n=0$ expresses the missing reverse of the last step. Multiplying by $e^{G_i/k_BT}/\nu$ and summing over the steps cancels every intermediate $z_i$:

$$r=\frac{\nu}{\sum_i e^{G_i/k_BT}},\qquad X_i=\frac{e^{G_i/k_BT}}{\sum_j e^{G_j/k_BT}} .$$

The degrees of rate control of the intermediates vanish, and those of the transition states add up to 1. The ratio of the two rates is

$$\boxed{\;\frac{r_H}{r_D}=\frac{\sum_i e^{G_{i,H}/k_BT}\kappa_i}{\sum_j e^{G_{j,H}/k_BT}}=\sum_i X_{i,H}\,\kappa_i\;} \tag{A6}$$

Each $\kappa_i$ compares a transition state with the gas reactant, whatever intermediates lie between them. Since the exponential function is convex, the first-order product (A5) cannot exceed the sum (A6) for such a sequence.

**Finite coverage in the two-step model.** With $\theta_0=1-\theta_F$ and $\theta_F=r/k_2$, the two rate equations of A.1 give

$$r=\frac{\nu}{e^{G_1/k_BT}+e^{G_2/k_BT}+e^{(G_2-G_F)/k_BT}} .$$

Differentiation gives $X_F=-\theta_F$, and the ratio of two such rates is

$$\frac{r_H}{r_D}=X_{1,H}\,\kappa_1+(X_{2,H}-\theta_{F,H})\,\kappa_2+\theta_{F,H}\,\frac{\kappa_2}{\kappa_F} . \tag{A7}$$

The ratio $k_{2,H}/k_{2,D}=\kappa_2/\kappa_F$ thus enters with the coverage as its weight. For $\theta_{F,H}\to1$ it becomes the whole isotope effect, because the intermediate is then the state in which the sites rest. For $\theta_{F,H}\to0$ its weight vanishes and (A6) returns.

## A.6 Size of the error for HCOOD and DCOOH

In the assumed model $\theta_F$ is 0.0021 for HCOOH, 8.1 × 10⁻⁴ for HCOOD and 0.0024 for DCOOH, so the low-coverage form applies. The factors referred to the gas reactant are $\kappa_1=$ 3.80 and $\kappa_2=$ 2.13 for HCOOD, and $\kappa_1=$ 1.06 and $\kappa_2=$ 2.93 for DCOOH. The last row of the table uses the elementary rate constants and keeps the coverage.

| $r_H/r_D$ | HCOOD | DCOOH |
|---|---|---|
| Wrong attempt (A3) | 1.83 | 2.20 |
| First order (A5) | 2.52 | 2.17 |
| Low-coverage sum (A6) | 2.62 | 2.37 |
| Steady state with coverage | 2.62 | 2.38 |

Subtracting (A3) from (A6) gives the error of the attempt:

$$\left(\frac{r_H}{r_D}\right)_{\text{A6}}-\left(\frac{r_H}{r_D}\right)_{\text{A3}}=X_{2,H}\,\kappa_2\left(1-\frac{1}{\kappa_F}\right).$$

It vanishes when step 2 has no rate control or when the intermediate has no isotopic shift relative to the gas reactant. For HCOOD the difference is 0.794, which puts the attempt 30 % below the low-coverage sum. For DCOOH it is 0.172, or 7.2 %. The error is larger for HCOOD because the model assigns it the larger $\delta_F$.

The slip also reverses the order of the two labels. The attempt makes DCOOH the slower labelled reactant, whereas the mended result makes it HCOOD. In the model, deuterium on oxygen raises both transition states relative to the gas reactant. It therefore slows the reaction through the C–H step too, although it leaves the rate constant $k_2$ of that step unchanged.